# Edge Electrostatics and Incompressible Strip Widths in the Quantum Hall Regime: a numerical check

```python
"""
Edge electrostatics of a gated two-dimensional electron gas (2DEG).

Results under test
  density at zero magnetic field:  n(x) = n0 sqrt((x-l)/(x+l)),  x > l
  depletion half-width:            l = 2 kappa eps0 |Vg| / (pi e n0)
  incompressible strip, full width:
      a = sqrt(16 kappa eps0 gap / (pi e^2 dn/dx))
Symbols: gate at x < -l, empty gap |x| < l, n0 donor and bulk density,
kappa mean dielectric constant of the two half-spaces, gap = jump of the
chemical potential at the density n_step where the strip forms.
Working units: nm, eV, electrons per nm^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------- Coulomb integrals for the two charge distributions ----------


def edge_field(x):
    """In-plane field from Coulomb's law; l = 1, unit e n0/(2 kappa eps0)."""
    gate = quad(lambda v: -4 / (v + np.sqrt(2 + v*v)) / (x + 1 + v*v),
                0, np.inf, limit=200)[0]
    donors_in_gap = np.log(abs((x + 1) / (x - 1)))

    def net(v):                      # net charge at 1+v^2, times dx/dv
        return 2 * v * (1 - v / np.sqrt(2 + v*v))
    if x < 1:
        gas = sum(quad(lambda v: net(v) / (x - 1 - v*v), p, q, limit=200)[0]
                  for p, q in ((0, 1), (1, np.inf)))
    else:
        pole = np.sqrt(x - 1)
        gas = -quad(lambda v: net(v) / (v + pole), 0, 2*pole,
                    weight='cauchy', wvar=pole, limit=200)[0]
        gas += quad(lambda v: net(v) / (x - 1 - v*v), 2*pole, np.inf,
                    limit=200)[0]
    return (gate + donors_in_gap + gas) / np.pi


def strip_field(u):
    """In-plane field of the charge added by a strip of half-width 1."""
    u = abs(u)

    def outside(v):
        return 1 / (v + np.sqrt(v*v - 1))
    if u < 1:
        inner = -quad(lambda v: 2*v*v / (u + v), 0, 1,
                      weight='cauchy', wvar=u, limit=200)[0]
        outer = quad(lambda t: 2*np.cosh(t)*np.sinh(t)*np.exp(-t)
                     / (u*u - np.cosh(t)**2), 0, 40, limit=300)[0]
    else:
        inner = quad(lambda v: 2*v*v / (u*u - v*v), 0, 1)[0]
        outer = -quad(lambda v: 2*v*outside(v) / (u + v), 1, 2*u - 1,
                      weight='cauchy', wvar=u, limit=300)[0]
        outer += quad(lambda v: 2*v*outside(v) / (u*u - v*v),
                      2*u - 1, np.inf, limit=200)[0]
    return (inner + outer) / np.pi


for x in (1.5, 3.0):
    assert abs(edge_field(x)) < 1e-5
for x in (-0.3, 0.5):
    assert abs(edge_field(x) + np.sqrt((1 - x) / (1 + x))) < 1e-5
for u in (1.5, 3.0):
    assert abs(strip_field(u)) < 1e-5
for u in (0.3, 0.8):
    assert abs(strip_field(u) + np.sqrt(1 - u*u)) < 1e-5
angles = (np.arange(8) + 0.5) * np.pi / 8
edge_drop = -sum(edge_field(np.cos(t)) * np.sin(t) for t in angles)*np.pi/8
strip_drop = -sum(strip_field(np.cos(t)) * np.sin(t) for t in angles)*np.pi/8
assert abs(edge_drop - np.pi) < 1e-4
assert abs(strip_drop - np.pi / 2) < 1e-4

# ---------- parameters: gated GaAs heterostructure, rough values ----------
eps_semi, eps_vac = 12.9, 1.0
kappa = (eps_semi + eps_vac) / 2
mass = 0.067 * sc.m_e
g_factor = 0.44
n0 = 3.0e-3
gate_volts = 2.0
field_T = 4.5
temperature = 1.5
depth = 60.0
mobility = 100.0                     # m^2/(V s)

eps0_nm = sc.epsilon_0 / sc.e * 1e-9      # electrons per (V nm)
coupling = 1 / (2 * np.pi * kappa * eps0_nm)   # eV nm
half_gap = 2 * kappa * eps0_nm * gate_volts / (np.pi * n0)
n_level = sc.e * field_T / sc.h * 1e-18   # one spin-resolved level
n_two = 2 * n_level
cyclotron = sc.hbar * field_T / mass      # eV
mag_length = np.sqrt(sc.hbar / (sc.e * field_T)) * 1e9


def density(x, l):
    return n0 * np.sqrt((x - l) / (x + l))


def position(n_step, l):
    s = n_step / n0
    return l * (1 + s*s) / (1 - s*s)


def gradient(n_step, l):
    s = n_step / n0
    return n0 * (1 - s*s)**2 / (4 * l * s)


def width_formula(gap, slope):
    return np.sqrt(16 * kappa * eps0_nm * gap / (np.pi * slope))


for n_step in (n_level, n_two):
    root = brentq(lambda x: density(x, half_gap) - n_step,
                  half_gap, 1000 * half_gap)
    slope_fd = (density(root + 0.01, half_gap)
                - density(root - 0.01, half_gap)) / 0.02
    assert abs(root / position(n_step, half_gap) - 1) < 1e-8
    assert abs(slope_fd / gradient(n_step, half_gap) - 1) < 1e-5

# ---------- full equilibrium problem, strip width not supplied ----------


def solve_strip(gap, l, n_step, buried=0.0, cells=1000):
    """Find density and electron energy obeying the equilibrium inequalities.

    Outer compressible region: energy = gap and n <= n_step.
    Strip: n = n_step and 0 <= energy <= gap.
    Inner compressible region: energy = 0 and n >= n_step.
    Energies are shifts from the zero-field solution, gate held fixed.
    The width formula is used only to choose where the mesh is fine.
    """
    centre = brentq(lambda x: density(x, l) - n_step, l, 1000 * l)
    scale = width_formula(gap, gradient(n_step, l)) / 2
    grid = np.linspace(-np.arcsinh((centre - l) / scale),
                       np.arcsinh(100 * l / scale), cells + 1)
    edges = centre + scale * np.sinh(grid)
    mid = (edges[1:] + edges[:-1]) / 2
    # exact cell integrals of the Green function with a grounded gate
    a = np.sqrt(mid + l)[:, None]
    b = np.sqrt(edges + l)[None, :]
    primitive = (b*b - a*a) * np.log((a + b) / np.abs(a - b)) + 2*a*b
    kernel = coupling * np.diff(primitive, axis=1)
    if buried > 0:
        # line charge below the surface minus line charge on the surface
        y = edges[None, :] - mid[:, None]
        d = 2 * buried
        image = (eps_semi - eps_vac) / (eps_semi + eps_vac)
        primitive = (0.5*y*np.log(y*y + d*d) + d*np.arctan(y / d)
                     - y*np.log(np.abs(y)))
        kernel -= (coupling * kappa * image / eps_semi
                   * np.diff(primitive, axis=1))
    start = density(mid, l)
    state = np.where(mid < centre, -1, 1)     # -1 outer, 0 strip, 1 inner
    for _ in range(80):
        fixed = state == 0
        free = ~fixed
        change = n_step - start
        target = np.where(state < 0, gap, 0.0)[free]
        target = target - kernel[np.ix_(free, fixed)] @ change[fixed]
        change[free] = np.linalg.solve(kernel[np.ix_(free, free)], target)
        energy = kernel @ change
        total = start + change
        new = state.copy()
        new[(state < 0) & (total > n_step)] = 0
        new[(state > 0) & (total < n_step)] = 0
        new[fixed & (energy > gap)] = -1
        new[fixed & (energy < 0)] = 1
        if np.array_equal(new, state):
            break
        state = new
    else:
        raise AssertionError("equilibrium regions did not settle")
    inside = np.flatnonzero(state == 0)
    assert np.all(np.diff(inside) == 1)       # a single connected strip
    left, right = edges[inside[0]], edges[inside[-1] + 1]
    return dict(width=right - left, middle=(left + right) / 2, x=mid,
                energy=energy, change=change,
                cell=edges[inside[-1] + 1] - edges[inside[-1]])


x_two = position(n_two, half_gap)
slope_two = gradient(n_two, half_gap)
a_two = width_formula(cyclotron, slope_two)

full = solve_strip(cyclotron, half_gap, n_two)
quarter = solve_strip(cyclotron / 4, half_gap, n_two)
small = solve_strip(cyclotron / 16, half_gap, n_two)
gentle = solve_strip(cyclotron / 16, 4 * half_gap, n_two)
steep = solve_strip(cyclotron / 16, half_gap, n_level)

# tolerances: finite strip width (curved density) plus one or two mesh cells
assert abs(full['width'] / a_two - 1) < 0.08
ratio_small = small['width'] / (a_two / 4)
assert abs(ratio_small - 1) < 0.03
a_steep = width_formula(cyclotron / 16, gradient(n_level, half_gap))
ratio_steep = steep['width'] / a_steep
assert abs(ratio_steep - 1) < 0.04
gap_power = np.log(quarter['width'] / small['width']) / np.log(4)
slope_power = -np.log(gentle['width'] / small['width']) / np.log(4)
assert abs(gap_power - 0.5) < 0.03
assert abs(slope_power + 0.5) < 0.03

# profile inside the strip and density just outside it
b_small = a_two / 8


def energy_profile(q):
    return 0.5 - (q * np.sqrt(1 - q*q) + np.arcsin(q)) / np.pi


q_test = np.linspace(-0.9, 0.9, 19)
found = np.interp(x_two + b_small * q_test, small['x'], small['energy'])
profile_error = np.max(np.abs(found / (cyclotron/16)
                              - energy_profile(q_test)))
assert profile_error < 0.04
for q in (-2.0, 2.0):
    found = np.interp(x_two + q*b_small, small['x'], small['change'])
    expected = np.sign(q) * np.sqrt(q*q - 1) - q
    assert abs(found / (slope_two * b_small) - expected) < 0.04

# ---------- size of neglected effects ----------
deep = solve_strip(cyclotron, half_gap, n_two, buried=depth)
assert full['width'] < deep['width']
assert deep['width'] < 1.05 * np.sqrt(eps_semi / kappa) * full['width']
thermal = sc.k * temperature / sc.e
q_thermal = brentq(lambda q: energy_profile(q) - thermal / cyclotron, 0, 1)
blur = a_two / 2 * (1 - q_thermal)
zeeman = g_factor * sc.physical_constants['Bohr magneton'][0]*field_T/sc.e
a_one = width_formula(zeeman, gradient(n_level, half_gap))
states = mass / (np.pi * sc.hbar**2) * sc.e * 1e-18      # per eV nm^2
screening = 2 * kappa * eps0_nm / states
tilt = 2 * mag_length / (np.pi * a_two / 2)
overlap = np.exp(-a_two**2 / (4 * mag_length**2))
broadening = sc.hbar / (mass * mobility)
bohr_nm = sc.physical_constants['Bohr radius'][0] * 1e9

print(f"dielectric constant of GaAs (rough): {eps_semi:.1f}")
print(f"mean dielectric constant kappa: {kappa:.2f}")
print(f"effective mass (rough): {mass/sc.m_e:.3f} electron masses")
print(f"bulk density n0: {n0*1e14:.2e} cm^-2")
print(f"gate voltage magnitude: {gate_volts:.2f} V")
print(f"magnetic field: {field_T:.2f} T")
print(f"temperature: {temperature:.2f} K")
print(f"depletion half-width l: {half_gap:.1f} nm")
print(f"full depleted gap 2l: {2*half_gap:.1f} nm")
print(f"density of one spin-resolved level: {n_level*1e14:.3e} cm^-2")
print(f"bulk filling factor: {n0/n_level:.3f}")
print(f"density ratio s at filling 2: {n_two/n0:.4f}")
print(f"cyclotron gap: {cyclotron*1e3:.3f} meV")
print(f"strip position x_k at filling 2: {x_two:.1f} nm")
print(f"distance of strip from 2DEG edge: {x_two-half_gap:.1f} nm")
print(f"density gradient at strip: {slope_two*1e14:.3e} cm^-2 per nm")
print(f"strip width from formula: {a_two:.1f} nm")
print(f"strip width from formula: {a_two/bohr_nm:.0f} bohr")
print(f"strip width, full numerical solution: {full['width']:.1f} nm")
print(f"mesh cell at strip end: {full['cell']:.2f} nm")
print(f"strip middle, full numerical solution: {full['middle']:.1f} nm")
print(f"numerical/formula width, full gap: {full['width']/a_two:.4f}")
print(f"numerical/formula width, gap/16: {ratio_small:.4f}")
print(f"numerical/formula width, filling 1, gap/16: {ratio_steep:.4f}")
print(f"numerical width, gap/4: {quarter['width']:.2f} nm")
print(f"numerical width, gap/16: {small['width']:.2f} nm")
print(f"numerical width, gap/16 and gradient/4: {gentle['width']:.2f} nm")
print(f"power of gap found numerically: {gap_power:.3f}")
print(f"power of gradient found numerically: {slope_power:.3f}")
print(f"largest profile error, gap/16: {profile_error:.4f} of the gap")
print(f"Coulomb-integral drop across depleted gap: {edge_drop:.6f} E0 l")
print(f"Coulomb-integral drop across strip: {strip_drop:.6f} G b^2")
print(f"assumed 2DEG depth: {depth:.0f} nm")
print(f"numerical strip width with this depth: {deep['width']:.1f} nm")
print(f"width ratio, buried/coplanar: {deep['width']/full['width']:.3f}")
print(f"depth over depletion half-width: {depth/half_gap:.3f}")
print(f"magnetic length: {mag_length:.2f} nm")
print(f"strip width over magnetic length: {a_two/mag_length:.2f}")
print(f"peak energy drop per magnetic length: {tilt:.3f} of the gap")
print(f"Gaussian orbital overlap across strip: {overlap:.1e}")
print(f"thermal energy kT: {thermal*1e3:.3f} meV")
print(f"distance inside strip end where ideal energy shift is kT: {blur:.1f} nm")
print(f"bare Zeeman splitting (g = {g_factor:.2f}): {zeeman*1e3:.3f} meV")
print(f"filling-1 strip width, bare Zeeman gap: {a_one:.2f} nm")
print(f"zero-field screening length: {screening:.2f} nm")
print(f"assumed mobility: {mobility*1e4:.1e} cm^2/(V s)")
print(f"transport broadening hbar/tau: {broadening*1e3:.4f} meV")
print(f"mean field in depleted gap: {10*gate_volts/(2*half_gap):.4f} MV/cm")
print(f"gap over gate energy: {cyclotron/gate_volts:.5f}")
print("every check passed")
```

Running it gives:

```
dielectric constant of GaAs (rough): 12.9
mean dielectric constant kappa: 6.95
effective mass (rough): 0.067 electron masses
bulk density n0: 3.00e+11 cm^-2
gate voltage magnitude: 2.00 V
magnetic field: 4.50 T
temperature: 1.50 K
depletion half-width l: 163.0 nm
full depleted gap 2l: 326.0 nm
density of one spin-resolved level: 1.088e+11 cm^-2
bulk filling factor: 2.757
density ratio s at filling 2: 0.7254
cyclotron gap: 7.775 meV
strip position x_k at filling 2: 525.1 nm
distance of strip from 2DEG edge: 362.1 nm
density gradient at strip: 1.424e+08 cm^-2 per nm
strip width from formula: 103.4 nm
strip width from formula: 1953 bohr
strip width, full numerical solution: 102.8 nm
mesh cell at strip end: 0.66 nm
strip middle, full numerical solution: 524.8 nm
numerical/formula width, full gap: 0.9944
numerical/formula width, gap/16: 1.0031
numerical/formula width, filling 1, gap/16: 0.9942
numerical width, gap/4: 51.57 nm
numerical width, gap/16: 25.92 nm
numerical width, gap/16 and gradient/4: 51.64 nm
power of gap found numerically: 0.496
power of gradient found numerically: -0.497
largest profile error, gap/16: 0.0062 of the gap
Coulomb-integral drop across depleted gap: 3.141593 E0 l
Coulomb-integral drop across strip: 1.570796 G b^2
assumed 2DEG depth: 60 nm
numerical strip width with this depth: 135.0 nm
width ratio, buried/coplanar: 1.313
depth over depletion half-width: 0.368
magnetic length: 12.09 nm
strip width over magnetic length: 8.55
peak energy drop per magnetic length: 0.149 of the gap
Gaussian orbital overlap across strip: 1.2e-08
thermal energy kT: 0.129 meV
distance inside strip end where ideal energy shift is kT: 4.8 nm
bare Zeeman splitting (g = 0.44): 0.115 meV
filling-1 strip width, bare Zeeman gap: 4.84 nm
zero-field screening length: 2.74 nm
assumed mobility: 1.0e+06 cm^2/(V s)
transport broadening hbar/tau: 0.0173 meV
mean field in depleted gap: 0.0613 MV/cm
gap over gate energy: 0.00389
every check passed
```
